# Helium's Hartree-Fock energy from its orbital energy: a program that tests the result

```python
# RESULT UNDER TEST: closed-shell Hartree-Fock energy from orbital energies,
#   E = 2*sum(eps) - E_H - E_x ;  for helium E_H = 2J, E_x = -J, so E = 2*eps - J.
# eps: orbital energy; J: repulsion of two clouds phi^2; h: one-electron energy;
# E_H: Hartree energy; E_x: exchange energy (negative); S: overlap; F: Fock matrix.
# The orbital phi is a sum of normalized exponentials exp(-zeta r), nuclear charge 2.
# Internally atomic units; energies are printed in eV, main results also in hartree.
import numpy as np
from scipy import constants
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import eigh
from pyscf import gto, scf, fci

EV = constants.physical_constants["Hartree energy in eV"][0]
MASS_RATIO = constants.physical_constants["alpha particle-electron mass ratio"][0]
Z = 2.0


def cloud_repulsion(a, b):
    """Repulsion of two unit clouds a^3 exp(-a r)/(8 pi) and the same with b."""
    return a * b * (a * a + 3 * a * b + b * b) / (2 * (a + b) ** 3)


def solve_helium(zetas):
    """Self-consistent helium orbital in a basis of normalized exponentials."""
    z = np.array(zetas, dtype=float)
    a = z[:, None] + z[None, :]
    S = (2 * np.sqrt(np.outer(z, z)) / a) ** 3
    T = 0.5 * np.outer(z, z) * S
    V = -Z * S * a / 2
    pair = cloud_repulsion(a[:, :, None, None], a[None, None, :, :])
    pair = pair * S[:, :, None, None] * S[None, None, :, :]
    c = eigh(T + V, S)[1][:, 0]
    eps = 0.0
    for _ in range(150):
        old = eps
        F = T + V + np.einsum("ijkl,k,l->ij", pair, c, c)
        values, vectors = eigh(F, S)
        eps, c = values[0], vectors[:, 0]
    assert abs(eps - old) < 1e-9
    c = c * np.sign(c[np.argmax(abs(c))])
    J = np.einsum("ijkl,i,j,k,l->", pair, c, c, c, c)
    t, v = c @ T @ c, c @ V @ c
    return dict(z=z, a=a, S=S, F=F, c=c, eps=eps, J=J, t=t, v=v,
                h=t + v, E=2 * (t + v) + J)


r = np.linspace(0.0, 25.0, 50001)


def repulsion_on_grid(density1, density2):
    """Repulsion of two spherical clouds from the charge inside each shell."""
    p1, p2 = 4 * np.pi * r**2 * density1, 4 * np.pi * r**2 * density2
    q1 = cumulative_trapezoid(p1, r, initial=0)
    q2 = cumulative_trapezoid(p2, r, initial=0)
    return trapezoid(4 * np.pi * r * (density1 * q2 + density2 * q1), r)


def energy_on_grid(sol):
    """J and total energy as expectation values, by quadrature and differences."""
    phi = sum(c * np.sqrt(z**3 / np.pi) * np.exp(-z * r)
              for c, z in zip(sol["c"], sol["z"]))
    slope = np.gradient(phi, r, edge_order=2)
    kinetic = 0.5 * trapezoid(4 * np.pi * r**2 * slope**2, r)
    nuclear = -Z * trapezoid(4 * np.pi * r * phi**2, r)
    J = repulsion_on_grid(phi**2, phi**2)
    return J, 2 * (kinetic + nuclear) + J


def gaussian_hf(symbol, basis):
    """Hartree-Fock in a Gaussian basis, with Hartree and exchange energies."""
    mol = gto.M(atom=f"{symbol} 0 0 0", basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    assert mf.converged
    D = mf.make_rdm1()
    vj, vk = mf.get_jk(mol, D)
    hartree = 0.5 * np.einsum("ij,ji", D, vj)
    exchange = -0.25 * np.einsum("ij,ji", D, vk)
    orbital_sum = 2 * mf.mo_energy[mf.mo_occ > 0].sum()
    return mf, orbital_sum, hartree, exchange


# Repulsion formula against shell-by-shell quadrature, unequal clouds
for a1, b1 in ((2.9, 5.8), (1.7, 4.1)):
    rho1 = a1**3 / (8 * np.pi) * np.exp(-a1 * r)
    rho2 = b1**3 / (8 * np.pi) * np.exp(-b1 * r)
    assert abs(repulsion_on_grid(rho1, rho2) - cloud_repulsion(a1, b1)) < 1e-5

# Helium: eigenvalue and J against the directly integrated total energy
two = solve_helium([1.45, 2.90])
four = solve_helium([1.2 * 1.5**k for k in range(4)])
six = solve_helium([1.2 * 1.5**k for k in range(6)])
one = solve_helium([27 / 16])
for sol in (one, two, six):
    J_grid, E_grid = energy_on_grid(sol)
    assert abs(J_grid - sol["J"]) < 1e-5
    assert abs(E_grid - (2 * sol["eps"] - sol["J"])) < 1e-5
    assert abs(E_grid - (sol["eps"] + sol["h"])) < 1e-5
assert six["E"] <= four["E"] + 1e-9
assert abs(six["E"] - four["E"]) < 2e-4 and abs(six["E"] - two["E"]) < 2e-4
assert abs(two["eps"] + 0.918) < 5e-4 and abs(two["E"] + 2.862) < 5e-4
for shift in (-0.02, 0.02):
    assert solve_helium([27 / 16 + shift])["E"] > one["E"]

# General subtraction for one and for several orbitals, Gaussian bases
he_mf, he_sum, he_H, he_x = gaussian_hf("He", "cc-pvqz")
assert abs(he_sum - he_H - he_x - he_mf.e_tot) < 1e-5
assert abs(he_x + he_H / 2) < 1e-8
assert abs(he_mf.e_tot - six["E"]) < 5e-4   # finite Gaussian basis
be_ratio = []
for basis in ("def2-tzvp", "def2-qzvp"):
    be_mf, be_sum, be_H, be_x = gaussian_hf("Be", basis)
    assert abs(be_sum - be_H - be_x - be_mf.e_tot) < 1e-5
    be_ratio.append(be_x / be_H)
assert abs(be_ratio[1] + 0.5) > 0.05
be_short_error = (be_sum - be_H / 2) - be_mf.e_tot

# Size of the neglected effects
small_mf = gaussian_hf("He", "cc-pvtz")[0]
corr_small = fci.FCI(small_mf).kernel()[0] - small_mf.e_tot
corr_large = fci.FCI(he_mf).kernel()[0] - he_mf.e_tot
assert corr_large < corr_small < 0
recoil = -two["E"] / MASS_RATIO

# Mixed sources and wrong subtractions
eps, J, E = two["eps"], two["J"], two["E"]
E_H, E_x = 2 * J, -J
mixed = 2 * eps - one["J"]
assert mixed < six["E"] < one["E"]


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


c, S, F, a = two["c"], two["S"], two["F"], two["a"]
q = {"11": c[0]**2, "12": 2 * c[0] * c[1] * S[0, 1], "22": c[1]**2}
width = {"11": a[0, 0], "12": a[0, 1], "22": a[1, 1]}
assert abs(sum(q.values()) - 1) < 1e-10
show("hartree in eV", EV, "eV", 5)
show("exponent zeta1", two["z"][0], "(pure number)", 2)
show("exponent zeta2", two["z"][1], "(pure number)", 2)
show("overlap S12", S[0, 1], "(pure number)", 6)
show("coefficient c1", c[0], "(pure number)", 6)
show("coefficient c2", c[1], "(pure number)", 6)
for key in q:
    show(f"cloud {key} charge q", q[key], "(pure number)", 6)
    show(f"cloud {key} exponent a", width[key], "(pure number)", 2)
keys = list(q)
for i, k1 in enumerate(keys):
    for k2 in keys[i:]:
        show(f"repulsion j({k1},{k2})", EV * cloud_repulsion(width[k1], width[k2]))
show("Fock element F11", EV * F[0, 0])
show("Fock element F12", EV * F[0, 1])
show("Fock element F22", EV * F[1, 1])
show("kinetic energy per electron", EV * two["t"])
show("nuclear attraction per electron", EV * two["v"])
show("one-electron energy h", EV * two["h"])
show("orbital energy eps", EV * eps)
show("orbital energy eps", eps, "hartree", 5)
show("repulsion J", EV * J)
show("repulsion J", J, "hartree", 5)
show("Hartree energy E_H", EV * E_H)
show("exchange energy E_x", EV * E_x)
show("total energy 2 eps - J", EV * (2 * eps - J))
show("total energy 2 eps - J", 2 * eps - J, "hartree", 5)
show("total energy by grid quadrature", EV * energy_on_grid(two)[1])
show("basis shift of E, two to six exponentials", EV * (six["E"] - E), "eV", 5)
show("basis shift of E, four to six exponentials", EV * (six["E"] - four["E"]), "eV", 5)
show("basis shift of eps, two to six exponentials", EV * (six["eps"] - eps), "eV", 5)
show("exact one-electron ion energy -Z^2/2", -EV * Z**2 / 2)
show("wrong: 2 eps", EV * 2 * eps)
show("wrong: 2 eps - E_H", EV * (2 * eps - E_H))
show("wrong: 2 eps - E_H + E_x", EV * (2 * eps - E_H + E_x))
show("single exponential 27/16: eps", EV * one["eps"])
show("single exponential 27/16: J", EV * one["J"])
show("single exponential 27/16: E", EV * one["E"])
show("wrong: good eps with single-exponential J", EV * mixed)
show("Be ratio E_x/E_H, def2-TZVP", be_ratio[0], "(pure number)", 5)
show("Be ratio E_x/E_H, def2-QZVP", be_ratio[1], "(pure number)", 5)
show("Be error if E_x = -E_H/2 is assumed, def2-QZVP", EV * be_short_error, "eV", 2)
show("He correlation energy, full CI cc-pVTZ", EV * corr_small, "eV", 3)
show("He correlation energy, full CI cc-pVQZ", EV * corr_large, "eV", 3)
show("He nuclear recoil estimate", EV * recoil, "eV", 3)
print("PASS")
```

Output:

```
hartree in eV: 27.21139 eV
exponent zeta1: 1.45 (pure number)
exponent zeta2: 2.90 (pure number)
overlap S12: 0.838052 (pure number)
coefficient c1: 0.840852 (pure number)
coefficient c2: 0.183882 (pure number)
cloud 11 charge q: 0.707033 (pure number)
cloud 11 exponent a: 2.90 (pure number)
cloud 12 charge q: 0.259155 (pure number)
cloud 12 exponent a: 4.35 (pure number)
cloud 22 charge q: 0.033812 (pure number)
cloud 22 exponent a: 5.80 (pure number)
repulsion j(11,11): 24.6603 eV
repulsion j(11,12): 29.3556 eV
repulsion j(11,22): 32.1497 eV
repulsion j(12,12): 36.9905 eV
repulsion j(12,22): 42.1023 eV
repulsion j(22,22): 49.3206 eV
Fock element F11: -24.1767 eV
Fock element F12: -24.6323 eV
Fock element F22: -8.0926 eV
kinetic energy per electron: 38.9211 eV
nuclear attraction per electron: -91.8066 eV
one-electron energy h: -52.8855 eV
orbital energy eps: -24.9845 eV
orbital energy eps: -0.91816 hartree
repulsion J: 27.9010 eV
repulsion J: 1.02534 hartree
Hartree energy E_H: 55.8021 eV
exchange energy E_x: -27.9010 eV
total energy 2 eps - J: -77.8701 eV
total energy 2 eps - J: -2.86167 hartree
total energy by grid quadrature: -77.8700 eV
basis shift of E, two to six exponentials: 0.00038 eV
basis shift of E, four to six exponentials: -0.00181 eV
basis shift of eps, two to six exponentials: 0.00550 eV
exact one-electron ion energy -Z^2/2: -54.4228 eV
wrong: 2 eps: -49.9690 eV
wrong: 2 eps - E_H: -105.7711 eV
wrong: 2 eps - E_H + E_x: -133.6721 eV
single exponential 27/16: eps: -24.3946 eV
single exponential 27/16: J: 28.6995 eV
single exponential 27/16: E: -77.4887 eV
wrong: good eps with single-exponential J: -78.6685 eV
Be ratio E_x/E_H, def2-TZVP: -0.37267 (pure number)
Be ratio E_x/E_H, def2-QZVP: -0.37268 (pure number)
Be error if E_x = -E_H/2 is assumed, def2-QZVP: 24.79 eV
He correlation energy, full CI cc-pVTZ: -1.063 eV
He correlation energy, full CI cc-pVQZ: -1.113 eV
He nuclear recoil estimate: 0.011 eV
PASS
```
